# The Schiff–Snyder adiabatic approximation for hydrogen in a strong magnetic field: a program that tests the result

```python
"""
Result under test: for hydrogen in a magnetic field B along z, the Coulomb
energy -1/r averaged over the lowest Landau orbital with m = 0,
    phi0(rho) = sqrt(B/(2 pi)) exp(-B rho^2/4),
is  V(z) = -sqrt(pi B/2) exp(B z^2/2) erfc(|z| sqrt(B/2)),
and -f''/2 + V f = eps f gives the adiabatic energy E = B/2 + eps.
Atomic units: z, rho in a0; energies in hartree; B in hbar/(e a0^2).
Infinite nuclear mass, no spin energy, no relativity.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfcx, eval_laguerre

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
FIELD_UNIT_T = physical_constants["atomic unit of mag. flux density"][0]


def v_formula(z, B):
    """Closed form; erfcx(x) = exp(x^2) erfc(x) avoids overflow."""
    return -np.sqrt(np.pi * B / 2) * erfcx(abs(z) * np.sqrt(B / 2))


def landau_orbital(n, rho, B):
    x = B * rho**2 / 2
    return np.sqrt(B / (2 * np.pi)) * eval_laguerre(n, x) * np.exp(-x / 2)


def v_quadrature(z, B, n=0, k=0):
    """-<phi_n| 1/r |phi_k> at fixed z, directly from the definition."""
    def integrand(rho):
        # at z = 0 the factor rho/r equals one
        ratio = 1.0 if z == 0 else rho / np.hypot(rho, z)
        return (2 * np.pi * ratio * landau_orbital(n, rho, B)
                * landau_orbital(k, rho, B))
    top = 12 / np.sqrt(B)
    breaks = [p for p in (abs(z), 10 * abs(z)) if 0 < p < top]
    value = quad(integrand, 0, top, points=breaks or None,
                 epsabs=1e-12, epsrel=1e-11, limit=300)[0]
    return -value


def eps_shooting(B):
    """Lowest even state of the one-dimensional equation.
    The decaying solution is integrated inward until f'(0) = 0."""
    far = 12.0

    def log_slope(eps):
        sol = solve_ivp(
            lambda z, y: [y[1], 2 * (v_formula(z, B) - eps) * y[0]],
            (far, 0.0), [1.0, -np.sqrt(-2 * eps)],
            method="DOP853", rtol=1e-10, atol=1e-12)
        return sol.y[1, -1] / sol.y[0, -1]
    return brentq(log_slope, v_formula(0.0, B), -0.7, xtol=1e-10)


def gaussian_state(B, families):
    """Variational ground state of the three-dimensional Hamiltonian,
    m = 0 and even in z, in the basis exp(-(B/4 + c) rho^2 - b z^2) with
    c = family * b. families = (0,) freezes the transverse factor at phi0.
    Returns E - B/2, the weight of phi0 in the state, and rms z."""
    b_min, b_max = 0.03, 300 * max(B, 30.0)
    count = int(np.log(b_max / b_min) / np.log(2.2)) + 2
    b_list = np.geomspace(b_min, b_max, count)
    b = np.concatenate([b_list for _ in families])
    c = np.concatenate([lam * b_list for lam in families])
    a = B / 4 + c
    A = a[:, None] + a[None, :]
    C = b[:, None] + b[None, :]
    overlap = np.pi / A * np.sqrt(np.pi / C)
    # Transverse kinetic plus diamagnetic energy minus B/2 combines
    # to 2 c_i c_j / A, which avoids a large numerical cancellation.
    one_body = overlap * (2 * np.outer(c, c) / A + np.outer(b, b) / C)
    ratio = C / A
    q = np.sqrt(np.abs(1 - ratio))
    q_safe = np.where(q < 1e-12, 1.0, q)
    shape = np.where(ratio < 1, np.arcsinh(q / np.sqrt(ratio)),
                     np.arctan(q)) / q_safe
    shape = np.where(q < 1e-12, 1.0, shape)
    hamiltonian = one_body - 2 * np.pi * shape / A
    norm = 1 / np.sqrt(np.diag(overlap))
    scale = np.outer(norm, norm)
    s, u = eigh(overlap * scale)
    keep = s > 1e-9
    x = u[:, keep] / np.sqrt(s[keep])
    energies, vectors = eigh(x.T @ (hamiltonian * scale) @ x)
    coef = norm * (x @ vectors[:, 0])
    weight = 0.0
    if B > 0:
        t = coef * np.sqrt(B / (2 * np.pi)) * np.pi / (a + B / 4)
        weight = t @ np.sqrt(np.pi / C) @ t
    rms_z = np.sqrt(coef @ (overlap / (2 * C)) @ coef)
    return energies[0], weight, rms_z


# --- Transverse orbitals: eigenvalue equation and normalization ---
r_s, B_s = sp.symbols("rho B", positive=True)
for n in range(3):
    orb = sp.laguerre(n, B_s * r_s**2 / 2) * sp.exp(-B_s * r_s**2 / 4)
    h_orb = (-(sp.diff(orb, r_s, 2) + sp.diff(orb, r_s) / r_s) / 2
             + B_s**2 * r_s**2 / 8 * orb)
    residual = (h_orb - B_s * (n + sp.Rational(1, 2)) * orb)
    assert sp.simplify(residual * sp.exp(B_s * r_s**2 / 4)) == 0
B = 100.0
for n in range(2):
    for k in range(2):
        product = quad(lambda p: 2 * np.pi * p * landau_orbital(n, p, B)
                       * landau_orbital(k, p, B), 0, 12 / np.sqrt(B))[0]
        assert abs(product - (n == k)) < 1e-8

# --- Averaged potential against quadrature ---
z_table = [0.0, 0.05, 0.1, 0.2, 0.5, 1.0, 2.0]
worst = 0.0
for field in (1.0, 100.0):
    for z in z_table + [-0.1, -1.0]:
        direct = v_quadrature(z, field)
        worst = max(worst, abs(v_formula(z, field) / direct - 1))
assert worst < 1e-8

# --- Finite value, kink, large-distance series, coupling ---
v0 = v_quadrature(0.0, B)
assert abs(v0 + np.sqrt(np.pi * B / 2)) < 1e-8
h = 1e-4
slope_right = (v_quadrature(h, B) - v0) / h
slope_left = (v0 - v_quadrature(-h, B)) / h
# the forward difference has a relative error of about |V(0)| h/2
assert abs(slope_right / B - 1) < 2e-3
assert abs(slope_left / B + 1) < 2e-3
z_far = 2.0
w = 1 / (B * z_far**2)
series = -(1 - w + 3 * w**2) / z_far
# the first omitted term is 15 w^3 relative to the leading one
assert abs(series / v_quadrature(z_far, B) - 1) < 20 * w**3
v01 = v_quadrature(0.0, B, 0, 1)
assert abs(v01 / v0 - 0.5) < 1e-8

# --- Logarithmic growth of the mean potential at fixed f ---


def mean_v(field):
    """Mean of V for the density |f|^2 = exp(-z^2)/sqrt(pi)."""
    return 2 * quad(lambda z: v_formula(z, field) * np.exp(-z * z)
                    / np.sqrt(np.pi), 0, 10, points=[1e-3, 1e-2, 0.1, 1],
                    limit=400)[0]


growth = mean_v(1e5) - mean_v(1e6)
growth_law = np.log(10) / np.sqrt(np.pi)
assert abs(growth - growth_law) < 2e-3

# --- Reference method: known limits ---
e_free = gaussian_state(0.0, (1.0,))[0]
assert abs(e_free + 0.5) < 2e-5
weak = 0.1
e_weak = gaussian_state(weak, (0.0, 0.3, 1.0))[0] + weak / 2
# the next term of the weak-field series is of order weak^4
assert abs(e_weak + 0.5 - weak**2 / 4) < weak**4

# --- Adiabatic energies and the full problem ---
rows = []
for field in (10.0, 100.0, 1000.0, 10000.0):
    eps = eps_shooting(field)
    eps_frozen, weight_frozen, rms_z = gaussian_state(field, (0.0,))
    assert abs(eps_frozen / eps - 1) < 5e-5
    assert abs(weight_frozen - 1) < 1e-6
    smaller = gaussian_state(field, (0.0, 0.3, 1.0))[0]
    full, weight, _ = gaussian_state(field, (0.0, 0.3, 1.0, 3.0))
    gap = eps - full
    assert gap > 0
    assert abs(smaller - full) < 0.05 * gap
    rows.append((field, -eps, -full, gap, gap / -full, 1 - weight,
                 abs(smaller - full), rms_z, -eps_frozen))
for low, high in zip(rows, rows[1:]):
    assert high[4] < low[4]
    assert high[5] < low[5]

# --- Printed numbers ---
print(f"field B = {B:.0f} atomic units = {B * FIELD_UNIT_T:.4e} T")
print(f"atomic unit of field = {FIELD_UNIT_T:.5e} T")
print(f"transverse zero-point energy B/2 = {B / 2:.1f} hartree")
print("z (a0), V quadrature, V formula, -1/|z| (hartree):")
for z in z_table:
    bare = "-infinity" if z == 0 else f"{-1 / z:.5f}"
    print(f"  {z:.2f}  {v_quadrature(z, B):.6f}"
          f"  {v_formula(z, B):.6f}  {bare}")
print(f"largest relative deviation of formula = {worst:.1e}")
print(f"slope right of origin = {slope_right:.2f} hartree/a0")
print(f"slope left of origin = {slope_left:.2f} hartree/a0")
print(f"three-term series at z = 2 a0: {series:.6f} hartree")
print(f"coupling V01(0) = {v01:.5f} hartree")
print(f"|V01(0)|/B = {abs(v01) / B:.5f}")
print("fixed f, B from 1e5 to 1e6, growth of mean |V|:")
print(f"  computed {growth:.5f}, |f(0)|^2 ln 10 = {growth_law:.5f} hartree")
example = rows[1]
print(f"adiabatic eps, shooting = {-example[1]:.6f} hartree")
print(f"adiabatic eps, 3D frozen basis = {-example[8]:.6f} hartree")
print(f"adiabatic total energy = {B / 2 - example[1]:.6f} hartree")
print(f"adiabatic binding energy = {example[1] * HARTREE_EV:.3f} eV")
print(f"reference binding energy = {example[2] * HARTREE_EV:.3f} eV")
print(f"rms z = {example[7]:.4f} a0")
print(f"rms rho of phi0 = {np.sqrt(2 / B):.4f} a0")
print(f"reference method at B = 0: E = {e_free:.6f} hartree")
print(f"reference method at B = 0.1: E = {e_weak:.6f} hartree")
print("B (a.u.), binding adiabatic, reference, gap (hartree):")
for row in rows:
    print(f"  {row[0]:.0f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}")
print("B (a.u.), gap/binding (%), weight outside phi0,"
      " basis change (hartree):")
for row in rows:
    print(f"  {row[0]:.0f}  {100 * row[4]:.3f}  {row[5]:.2e}  {row[6]:.1e}")
print("tests ok")
```

Running it gives:

```
field B = 100 atomic units = 2.3505e+07 T
atomic unit of field = 2.35052e+05 T
transverse zero-point energy B/2 = 50.0 hartree
z (a0), V quadrature, V formula, -1/|z| (hartree):
  0.00  -12.533141  -12.533141  -infinity
  0.05  -8.763645  -8.763645  -20.00000
  0.10  -6.556795  -6.556795  -10.00000
  0.20  -4.213692  -4.213692  -5.00000
  0.50  -1.928081  -1.928081  -2.00000
  1.00  -0.990286  -0.990286  -1.00000
  2.00  -0.498759  -0.498759  -0.50000
largest relative deviation of formula = 4.4e-16
slope right of origin = 99.94 hartree/a0
slope left of origin = -99.94 hartree/a0
three-term series at z = 2 a0: -0.498759 hartree
coupling V01(0) = -6.26657 hartree
|V01(0)|/B = 0.06267
fixed f, B from 1e5 to 1e6, growth of mean |V|:
  computed 1.29904, |f(0)|^2 ln 10 = 1.29909 hartree
adiabatic eps, shooting = -3.746845 hartree
adiabatic eps, 3D frozen basis = -3.746845 hartree
adiabatic total energy = 46.253155 hartree
adiabatic binding energy = 101.957 eV
reference binding energy = 103.126 eV
rms z = 0.3464 a0
rms rho of phi0 = 0.1414 a0
reference method at B = 0: E = -0.500000 hartree
reference method at B = 0.1: E = -0.497494 hartree
B (a.u.), binding adiabatic, reference, gap (hartree):
  10  1.66852  1.74780  0.07928
  100  3.74685  3.78980  0.04296
  1000  7.64031  7.66242  0.02211
  10000  14.13038  14.14097  0.01059
B (a.u.), gap/binding (%), weight outside phi0, basis change (hartree):
  10  4.536  5.66e-03  1.1e-05
  100  1.134  3.04e-04  4.4e-06
  1000  0.289  1.55e-05  1.9e-06
  10000  0.075  7.41e-07  7.5e-07
tests ok
```
